# Does a frequency-dependent permittivity maximum identify a relaxor?: a numerical check

```python
"""
Result under test: a maximum of eps'(T) that shifts with frequency also arises
 (A) from independent defect dipoles hopping over one fixed barrier, and
 (B) from conducting grains in series with blocking grain boundaries,
so the shift alone does not identify a relaxor. Model B can even mimic a
Vogel-Fulcher law with a positive freezing temperature.
Symbols: eps* = eps' - i eps'' (time factor exp(+i w t)), x = (w tau)^2,
frac = boundary thickness fraction, C and T0 = Curie-Weiss constants,
E = hopping barrier, sigma = S0 exp(-E/kT) = grain conductivity.
Internal units: SI for fields and lengths, eV for energies, K, Hz.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

K = sc.k / sc.e                       # Boltzmann constant in eV/K
EPS0 = sc.epsilon_0
FREQS = np.logspace(2, 5, 7)

# Rough BaTiO3-like ceramic parameters
C, T0, TC = 1.5e5, 385.0, 400.0
E, S0 = 0.5, 2.0e3                    # eV, S/m
REPEAT, BOUNDARY = 10e-6, 200e-9      # m
FRAC = BOUNDARY / REPEAT
N_HOP = 3e26                          # mobile charges per m^3
CELL = 0.40e-9                        # m
ATTEMPT = 1e13                        # Hz
LEAK_E, SPREAD = 1.0, 0.05            # eV

# Round parameters of the defect-dipole medium
D_E, D_N, D_MU, D_BACK = 0.5, 5e25, sc.e * 0.2e-9, 10.0
D_TAU0 = 1 / (2 * ATTEMPT)


def layered(eps1, eps2, sig1, sig2, frac, freq):
    """Series sum of two complex permittivities."""
    w = 2 * np.pi * freq
    e1 = eps1 - 1j * sig1 / (w * EPS0)
    e2 = eps2 - 1j * sig2 / (w * EPS0)
    return 1 / (frac / e1 + (1 - frac) / e2)


def curie_weiss(temp):
    return C / (temp - T0)


def sigma(temp, barrier=E):
    return S0 * np.exp(-barrier / (K * temp))


def ceramic(temp, freq, frac=FRAC, leak=False, spread=0.0):
    """Ceramic with optional boundary leakage and Gaussian barrier spread."""
    eps = curie_weiss(temp)
    sig1 = sigma(temp, LEAK_E) if leak else 0.0
    if spread == 0:
        return layered(eps, eps, sig1, sigma(temp), frac, freq)
    w = 2 * np.pi * freq
    nodes, weights = np.polynomial.hermite_e.hermegauss(31)
    weights = weights / weights.sum()
    inverse = 0
    for node, weight in zip(nodes, weights):
        sig = sigma(temp, E + spread * node)
        inverse = inverse + weight / (eps - 1j * sig / (w * EPS0))
    boundary = eps - 1j * sig1 / (w * EPS0)
    return 1 / (frac / boundary + (1 - frac) * inverse)


def defect_strength(temp):
    return D_N * D_MU**2 / (3 * EPS0 * sc.k * temp)


def defect(temp, freq):
    tau = D_TAU0 * np.exp(D_E / (K * temp))
    return D_BACK + defect_strength(temp) / (1 + 2j * np.pi * freq * tau)


def find_peak(func, low, high):
    """Highest interior local maximum of a real function of temperature."""
    grid = np.linspace(low, high, 4001)
    val = func(grid)
    inner = np.where((val[1:-1] > val[:-2]) & (val[1:-1] > val[2:]))[0] + 1
    assert len(inner) > 0
    i = inner[np.argmax(val[inner])]
    res = minimize_scalar(lambda t: -func(t), method="bounded",
                          bounds=(grid[i - 1], grid[i + 1]),
                          options={"xatol": 1e-8 * (high - low)})
    return res.x


def ceramic_peak(freq, **options):
    return find_peak(lambda t: ceramic(t, freq, **options).real, TC, 1000.0)


def defect_peak(freq):
    return find_peak(lambda t: defect(t, freq).real, 150.0, 800.0)


def slope_energy(peak, freq):
    """Local Arrhenius energy of the peak temperatures, in eV."""
    low, high = peak(freq * 0.95), peak(freq * 1.05)
    return K * np.log(1.05 / 0.95) / (1 / low - 1 / high)


def fit_law(freqs, temps, freeze=None):
    """Fit ln f = b + a/(T-Tf); returns Tf, energy, log10 f0, misfit in K."""
    logf = np.log(freqs)

    def squares(tf):
        u = 1 / (temps - tf)
        return np.sum((np.polyval(np.polyfit(u, logf, 1), u) - logf)**2)

    if freeze is None:
        grid = np.linspace(-300, temps.min() - 3, 1500)
        i = int(np.argmin([squares(t) for t in grid]))
        assert 0 < i < len(grid) - 1
        freeze = minimize_scalar(squares, method="bounded",
                                 bounds=(grid[i - 1], grid[i + 1]),
                                 options={"xatol": 1e-6}).x
    a, b = np.polyfit(1 / (temps - freeze), logf, 1)
    misfit = np.max(np.abs(freeze + a / (logf - b) - temps))
    return freeze, -a * K, b / np.log(10), misfit


def barrier_ratio(temp):
    return 1 + E * (temp - T0) / (K * temp**2)


def predicted_x(temp, frac):
    """Smaller root of the stationarity quadratic."""
    a = 1 / frac - 1
    b = 2 * a * barrier_ratio(temp) - a - 2
    return 2 * (1 + a) / (b + np.sqrt(b * b - 4 * (1 + a)))


# Two-well rate equation with field-dependent rates against Debye response
w_tau, drive = 0.7, 0.01
period = 2 * np.pi / w_tau


def rate(t, p):
    u = drive * np.cos(w_tau * t)
    return 0.5 * np.exp(u) * (1 - p) - 0.5 * np.exp(-u) * (1 + p)


times = 4 * period + np.arange(400) * period / 400
sol = solve_ivp(rate, (0, 5 * period), [0.0], t_eval=times,
                rtol=1e-10, atol=1e-13)
in_phase = 2 * np.mean(sol.y[0] * np.cos(w_tau * times)) / drive
out_phase = 2 * np.mean(sol.y[0] * np.sin(w_tau * times)) / drive
assert abs(in_phase - 1 / (1 + w_tau**2)) < 5e-4
assert abs(out_phase - w_tau / (1 + w_tau**2)) < 5e-4

# Defect peaks: position law and apparent energy
defect_tm = np.array([defect_peak(f) for f in FREQS])
assert np.all(np.diff(defect_tm) > 0)
for f, t in zip(FREQS, defect_tm):
    law = np.sqrt(K * t / (2 * D_E - K * t))
    actual = 2 * np.pi * f * D_TAU0 * np.exp(D_E / (K * t))
    assert abs(actual / law - 1) < 1e-4
defect_slope = slope_energy(defect_peak, 1e4)
t_mid = defect_peak(1e4)
defect_slope_law = D_E + K * t_mid * D_E / (2 * D_E - K * t_mid)
assert abs(defect_slope / defect_slope_law - 1) < 1e-4

# Unequal layers with a blocking boundary are exactly one Debye process
e1, e2, s2, q = 300.0, 1200.0, 0.02, 0.07
scan = np.logspace(1, 9, 81)
static, fast = e1 / q, 1 / (q / e1 + (1 - q) / e2)
tau_mw = EPS0 * (e2 + (1 - q) * e1 / q) / s2
debye = fast + (static - fast) / (1 + 2j * np.pi * scan * tau_mw)
assert np.max(np.abs(layered(e1, e2, 0, s2, q, scan) / debye - 1)) < 1e-10

# With a fully blocking boundary and temperature-independent permittivity
# there is a step, not a peak
tgrid = np.linspace(400, 800, 401)
step = layered(1000.0, 1000.0, 0, sigma(tgrid), FRAC, 1e4).real
assert np.all(np.diff(step) > 0)

# Ceramic peaks against the quadratic
ceramic_tm = np.array([ceramic_peak(f) for f in FREQS])
assert np.all(np.diff(ceramic_tm) > 0)
for f, t in zip(FREQS, ceramic_tm):
    tau = EPS0 * curie_weiss(t) / (FRAC * sigma(t))
    assert abs(np.sqrt(predicted_x(t, FRAC)) / tau / (2 * np.pi * f) - 1) < 1e-4


# Existence condition: steepest logarithmic rise over all frequencies
def steepest(temp, frac):
    gap = temp - T0
    h = 1e-4 * gap
    f = np.logspace(-5, 10, 6001)
    up = np.log(ceramic(temp + h, f, frac=frac).real)
    down = np.log(ceramic(temp - h, f, frac=frac).real)
    return np.max((up - down) / (2 * h)) * gap


for temp, frac in [(T0 + 0.05, 0.10), (T0 + 0.05, 0.12),
                   (T0 + 3, 0.2), (T0 + 20, 0.2), (500.0, 0.4)]:
    root = np.sqrt(frac)
    law = 2 * barrier_ratio(temp) * (1 - root) / (1 + root) - 1
    assert abs(steepest(temp, frac) - law) < 1e-4
assert steepest(T0 + 0.05, 0.10) > 0 > steepest(T0 + 0.05, 0.12)

# Low-frequency limit: distance of the peak from T0 proportional to frequency
x_limit = predicted_x(T0, FRAC)
for gap in (0.05, 0.10):
    f = np.sqrt(x_limit) * FRAC * sigma(T0) * gap / (2 * np.pi * EPS0 * C)
    peak = find_peak(lambda t: ceramic(t, f).real, T0 + gap / 5, T0 + 5 * gap)
    assert abs((peak - T0) / gap - 1) < 0.02

# Fits of peak temperatures
arr_c = fit_law(FREQS, ceramic_tm, 0.0)
vf_c = fit_law(FREQS, ceramic_tm)
vf_d = fit_law(FREQS, defect_tm)
assert vf_c[0] > 20 and -20 < vf_d[0] < 0
energy_low = slope_energy(ceramic_peak, 1e2)
energy_high = slope_energy(ceramic_peak, 1e5)
assert energy_low > energy_high > E

# Vogel-Fulcher reference and its local Arrhenius description
V_E, V_T, V_F0 = 0.07, 220.0, 1e12
vf_temps = V_T + V_E / (K * np.log(V_F0 / FREQS))
assert abs(fit_law(FREQS, vf_temps)[0] - V_T) < 0.1
near = 3e3 * np.array([0.99, 1.0, 1.01])
near_t = V_T + V_E / (K * np.log(V_F0 / near))
local = fit_law(near, near_t, 0.0)
tv = near_t[1]
local_e = V_E * (tv / (tv - V_T))**2
local_f0 = (np.log(V_F0) + V_E * V_T / (K * (tv - V_T)**2)) / np.log(10)
assert abs(local[1] / local_e - 1) < 1e-3
assert abs(local[2] / local_f0 - 1) < 1e-3
arr_v = fit_law(FREQS, vf_temps, 0.0)


# With a single grain barrier the modulus peak recovers the grain permittivity
def modulus_eps(temp):
    f = np.logspace(2, 10, 20001)
    return (1 - FRAC) / (2 * np.max((1 / ceramic(temp, f)).imag))


for temp in (450.0, 520.0, 600.0):
    assert abs(modulus_eps(temp) / curie_weiss(temp) - 1) < 1e-5


# Sizes of neglected effects
def debye_length(temp):
    return np.sqrt(EPS0 * curie_weiss(temp) * sc.k * temp
                   / (N_HOP * sc.e**2))


def screened_peak(freq, **options):
    def func(t):
        frac = FRAC + 2 * debye_length(t) / REPEAT
        return ceramic(t, freq, frac=frac, **options).real
    return find_peak(func, TC + 0.5, 1000.0)


full_freqs = FREQS[2:]
full_tm = np.array([screened_peak(f, leak=True, spread=SPREAD)
                    for f in full_freqs])
assert np.all(np.diff(full_tm) > 0)
vf_full = fit_law(full_freqs, full_tm)
vf_same = fit_law(full_freqs, ceramic_tm[2:])

# Printed record
print(f"Ceramic: C={C:.2e} K, T0={T0:.0f} K, transition={TC:.0f} K")
print(f"Barrier={E:.2f} eV, sigma0={S0/100:.0f} S/cm")
print(f"Repeat={REPEAT*1e6:.0f} um, boundary={BOUNDARY*1e9:.0f} nm, f={FRAC:.3f}")
for f, t in zip(FREQS[::2], ceramic_tm[::2]):
    print(f"Ceramic {f:.0f} Hz: Tm={t:.1f} K, eps'={ceramic(t, f).real:.3e}")
print(f"Ceramic total shift = {ceramic_tm[-1]-ceramic_tm[0]:.1f} K")
t = ceramic_peak(1e4)
tau = EPS0 * curie_weiss(t) / (FRAC * sigma(t))
print(f"10 kHz peak: grain eps={curie_weiss(t):.1f}, kT={K*t:.5f} eV")
print(f"10 kHz peak: sigma={sigma(t)/100:.3e} S/cm, tau={tau:.3e} s")
print(f"10 kHz peak: r={barrier_ratio(t):.4f}, x={predicted_x(t, FRAC):.4f}")
print(f"10 kHz peak: omega*tau={2*np.pi*1e4*tau:.4f}")
loss = -ceramic(t, 1e4).imag / ceramic(t, 1e4).real
print(f"10 kHz peak: loss tangent={loss:.3f}")
print(f"10 kHz peak: eps from modulus={modulus_eps(t):.1f}")
t_half = ceramic_peak(1e4, frac=FRAC / 2)
print(f"f halved, 10 kHz: Tm={t_half:.1f} K, "
      f"eps'={ceramic(t_half, 1e4, frac=FRAC/2).real:.3e}")
print(f"Ceramic local energy: 100 Hz {energy_low:.3f} eV, "
      f"100 kHz {energy_high:.3f} eV")
print(f"Ceramic Arrhenius fit: E={arr_c[1]:.3f} eV, "
      f"log10(f0/Hz)={arr_c[2]:.2f}, misfit={arr_c[3]:.2f} K")
print(f"Ceramic VF fit: Tf={vf_c[0]:.1f} K, E={vf_c[1]:.3f} eV")
print(f"Ceramic VF fit: log10(f0/Hz)={vf_c[2]:.2f}, misfit={vf_c[3]:.2f} K")
print(f"Defects: E={D_E:.2f} eV, n={D_N/1e6:.1e} cm^-3, "
      f"mu/e={D_MU/sc.e*1e9:.2f} nm")
print(f"Defects: attempt rate={ATTEMPT:.1e} Hz, background={D_BACK:.1f}")
for f, t in zip(FREQS[::2], defect_tm[::2]):
    print(f"Defects {f:.0f} Hz: Tm={t:.1f} K, eps'={defect(t, f).real:.4f}")
print(f"Defects local energy at 10 kHz={defect_slope:.4f} eV")
print(f"Defects VF fit: Tf={vf_d[0]:.2f} K")
coupling = D_N * D_MU**2 / (4*np.pi*EPS0*D_BACK*sc.k*defect_tm[0])
print(f"Defects: dipole coupling/kT at 100 Hz peak={coupling:.4f}")
print(f"VF reference: E={V_E:.2f} eV, Tf={V_T:.0f} K, f0={V_F0:.0e} Hz")
print(f"VF reference: Tm {vf_temps[0]:.1f} to {vf_temps[-1]:.1f} K")
print(f"VF reference, Arrhenius fit: E={arr_v[1]:.2f} eV, "
      f"log10(f0/Hz)={arr_v[2]:.1f}")
print(f"Assumed: leakage barrier={LEAK_E:.2f} eV, spread={SPREAD:.2f} eV")
for f in (1e3, 1e5):
    base = ceramic_peak(f)
    print(f"{f:.0f} Hz shifts: leakage {ceramic_peak(f, leak=True)-base:+.2f} K,"
          f" screening {screened_peak(f)-base:+.2f} K,"
          f" spread {ceramic_peak(f, spread=SPREAD)-base:+.2f} K")
print(f"VF fit 1-100 kHz, ideal: Tf={vf_same[0]:.1f} K")
print(f"VF fit 1-100 kHz, all three effects: Tf={vf_full[0]:.1f} K")
t = ceramic_tm[0]
print(f"Debye length at 100 Hz peak={debye_length(t)*1e9:.2f} nm")
print(f"Mobile charges={N_HOP/1e6:.1e} cm^-3, "
      f"site occupation={N_HOP*CELL**3*100:.2f} %")
mob = S0 / (N_HOP * sc.e) * 1e4
hop = CELL**2 * ATTEMPT / (K * 500) * 1e4
print(f"Mobility prefactor: used {mob:.3f}, hopping at 500 K {hop:.3f} cm2/Vs")
wkb = 2 * np.sqrt(2 * sc.m_e * 0.5 * sc.e) / sc.hbar * BOUNDARY
print(f"Tunnelling exponent (0.5 eV, free mass)={wkb:.0f}")
field = 100.0                         # applied field, V/m
print(f"Applied {field/100:.0f} V/cm: {field*REPEAT*1e3:.2f} mV per repeat, "
      f"kT/e={K*t*1e3:.1f} mV")
print(f"Largest boundary field={field/FRAC/1e8:.1e} MV/cm")
print("PASS")
```

Output:

```
Ceramic: C=1.50e+05 K, T0=385 K, transition=400 K
Barrier=0.50 eV, sigma0=20 S/cm
Repeat=10 um, boundary=200 nm, f=0.020
Ceramic 100 Hz: Tm=421.2 K, eps'=1.595e+05
Ceramic 1000 Hz: Tm=477.7 K, eps'=6.883e+04
Ceramic 10000 Hz: Tm=560.7 K, eps'=3.764e+04
Ceramic 100000 Hz: Tm=681.8 K, eps'=2.258e+04
Ceramic total shift = 260.6 K
10 kHz peak: grain eps=853.6, kT=0.04832 eV
10 kHz peak: sigma=6.412e-04 S/cm, tau=5.893e-06 s
10 kHz peak: r=4.2429, x=0.1371
10 kHz peak: omega*tau=0.3703
10 kHz peak: loss tangent=0.362
10 kHz peak: eps from modulus=853.6
f halved, 10 kHz: Tm=592.6 K, eps'=6.408e+04
Ceramic local energy: 100 Hz 0.798 eV, 100 kHz 0.627 eV
Ceramic Arrhenius fit: E=0.651 eV, log10(f0/Hz)=9.84, misfit=3.75 K
Ceramic VF fit: Tf=81.5 K, E=0.462 eV
Ceramic VF fit: log10(f0/Hz)=8.87, misfit=1.41 K
Defects: E=0.50 eV, n=5.0e+19 cm^-3, mu/e=0.20 nm
Defects: attempt rate=1.0e+13 Hz, background=10.0
Defects 100 Hz: Tm=260.2 K, eps'=10.5259
Defects 1000 Hz: Tm=289.4 K, eps'=10.4716
Defects 10000 Hz: Tm=325.9 K, eps'=10.4175
Defects 100000 Hz: Tm=372.6 K, eps'=10.3637
Defects local energy at 10 kHz=0.5144 eV
Defects VF fit: Tf=-4.29 K
Defects: dipole coupling/kT at 100 Hz peak=0.0128
VF reference: E=0.07 eV, Tf=220 K, f0=1e+12 Hz
VF reference: Tm 255.3 to 270.4 K
VF reference, Arrhenius fit: E=2.71 eV, log10(f0/Hz)=55.6
Assumed: leakage barrier=1.00 eV, spread=0.05 eV
1000 Hz shifts: leakage -0.03 K, screening -0.87 K, spread +23.24 K
100000 Hz shifts: leakage -2.77 K, screening -1.31 K, spread +25.13 K
VF fit 1-100 kHz, ideal: Tf=32.1 K
VF fit 1-100 kHz, all three effects: Tf=0.9 K
Debye length at 100 Hz peak=5.26 nm
Mobile charges=3.0e+20 cm^-3, site occupation=1.92 %
Mobility prefactor: used 0.416, hopping at 500 K 0.371 cm2/Vs
Tunnelling exponent (0.5 eV, free mass)=1449
Applied 1 V/cm: 1.00 mV per repeat, kT/e=36.3 mV
Largest boundary field=5.0e-05 MV/cm
PASS
```
